# Phonon heat flow between black walls as a Fredholm equation

## A film without scattering

Take a film between a hot wall at $T_h$ and a cold wall at $T_c$, so thin that no phonon scatters inside it. Each wall absorbs every phonon that reaches it and emits equally in all directions at its own temperature. At any point, half of the directions carry phonons from the hot wall and half carry phonons from the cold wall. The energy density is the mean of the two wall values. If temperature is defined by energy density and the heat capacity is constant between $T_c$ and $T_h$, the temperature is $(T_h+T_c)/2$ throughout the film, and it jumps at both walls.

The flux does not vanish although the temperature gradient does. Let $C$ be the heat capacity per volume, $v$ the phonon speed and $\mu$ the cosine of the angle to the film normal. The excess energy density from the hot wall fills only $0<\mu<1$, so
$$q_b=\frac12\int_0^1 v\mu\,C(T_h-T_c)\,d\mu=\frac{Cv}{4}(T_h-T_c).$$
The factor $1/2$ is the normalization of the average over $-1<\mu<1$. Scattering lowers this flux and bends the profile.

## Assumptions and theorem

The film occupies $0<x<L$. All phonons have the same speed $v$ and relaxation time $\tau$ (the gray model), and scattering is isotropic. The state is steady, there is no internal heating, and $T_h-T_c$ is small enough for $C$ and the mean free path $\Lambda=v\tau$ to be constant. The algebra uses atomic units with $k_B=1$; $\hbar$ does not appear in it explicitly, but affects material inputs such as $C$ and $\tau$.

Let $e(x,\mu)$ be the phonon energy density per direction in excess of equilibrium at $T_c$, normalized so that the total excess is $u=\frac12\int_{-1}^1e\,d\mu$. Define $T$ by $u=C(T-T_c)$. Set
$$\eta=\frac x\Lambda,\quad K=\frac L\Lambda,\quad \theta=\frac{T-T_c}{T_h-T_c},\quad I=\frac{e}{C(T_h-T_c)},$$
and, for $n\ge1$,
$$E_n(s)=\int_0^1\mu^{n-2}e^{-s/\mu}\,d\mu .$$
Differentiation under the integral gives $E_n'=-E_{n-1}$ for $n\ge2$. Also $E_2(0)=1$ and $E_3(0)=1/2$.

**Theorem.** The temperature obeys
$$2\theta(\eta)=E_2(\eta)+\int_0^K\theta(\eta')E_1(|\eta-\eta'|)\,d\eta'. \tag{1}$$
This equation has one bounded solution, with $0<\theta<1$ and $\theta(\eta)+\theta(K-\eta)=1$. The flux is $q=q_bQ$, where
$$Q=1-2\int_0^K\theta(\eta)E_2(\eta)\,d\eta. \tag{2}$$

## Proof of the integral equation

Relaxation drives $e$ towards an isotropic equilibrium value $e_0$:
$$v\mu\,\partial_xe=(e_0-e)/\tau .$$
Without heating, scattering conserves energy, so the right side must vanish when averaged over $\mu$. Hence $e_0=u$. Multiplying by $\tau$ and dividing by $C(T_h-T_c)$ gives
$$\mu\,\partial_\eta I=\theta-I,\qquad \theta=\frac12\int_{-1}^1I\,d\mu. \tag{3}$$
The black walls impose $I(0,\mu)=1$ for $\mu>0$ and $I(K,\mu)=0$ for $\mu<0$.

For $\mu>0$, multiply (3) by $e^{\eta/\mu}/\mu$. The terms in $I$ combine into $\partial_\eta(e^{\eta/\mu}I)=e^{\eta/\mu}\theta/\mu$. Integration from the hot wall gives
$$I(\eta,\mu)=e^{-\eta/\mu}+\int_0^\eta\theta(\eta')e^{-(\eta-\eta')/\mu}\frac{d\eta'}{\mu}.$$
For the opposite direction write $-\mu$, still with $\mu>0$. Then $\partial_\eta(e^{-\eta/\mu}I)=-e^{-\eta/\mu}\theta/\mu$. Integration from $\eta$ to $K$, where $I$ vanishes, gives
$$I(\eta,-\mu)=\int_\eta^K\theta(\eta')e^{-(\eta'-\eta)/\mu}\frac{d\eta'}{\mu}.$$

Insert both in $2\theta=\int_0^1[I(\eta,\mu)+I(\eta,-\mu)]d\mu$. The wall term integrates to $E_2(\eta)$. In the other terms the angular integral is $\int_0^1e^{-s/\mu}d\mu/\mu=E_1(s)$. The order of integration may be exchanged because the kernel is integrable and $\theta$ is bounded. This is (1).

For the flux, $q=\frac12\int_{-1}^1v\mu e\,d\mu$, so $Q=2\int_{-1}^1\mu I\,d\mu$. The extra factor $\mu$ raises each index by one:
$$Q=2E_3(\eta)+2\int_0^\eta\theta(\eta')E_2(\eta-\eta')d\eta'-2\int_\eta^K\theta(\eta')E_2(\eta'-\eta)d\eta'.$$
By (3), $dQ/d\eta=2\int_{-1}^1(\theta-I)d\mu=2(2\theta-2\theta)=0$. The flux may therefore be evaluated at $\eta=0$, which gives (2).

**Lemma 1.** For $0\le\eta\le K$,
$$\int_0^KE_1(|\eta-\eta'|)d\eta'=2-E_2(\eta)-E_2(K-\eta). \tag{4}$$

*Proof.* Split the integral at $\eta$ and use $\int_0^aE_1(s)ds=E_2(0)-E_2(a)=1-E_2(a)$ with $a=\eta$ and $a=K-\eta$.

*Existence, uniqueness and bounds.* Since $E_2$ decreases, (4) is at most $2-2E_2(K)$. Half the integral operator in (1) therefore multiplies the largest absolute value of a function by at most $1-E_2(K)<1$. Iteration converges to one bounded solution. All its terms are nonnegative and the first is $E_2(\eta)/2$, so $\theta>0$. Using (4), subtract (1) from $2$:
$$2(1-\theta)=E_2(K-\eta)+\int_0^K(1-\theta(\eta'))E_1(|\eta-\eta'|)d\eta'.$$
This is (1) seen from the other wall. Uniqueness gives $1-\theta(\eta)=\theta(K-\eta)$, which is positive by the bound just proved, so $\theta<1$. ∎

## Removing the logarithm

The substitution $t=s/\mu$ gives $E_1(s)=\int_s^\infty e^{-t}dt/t$. Thus $E_1'=-e^{-s}/s=-1/s+1-\dots$, and
$$E_1(s)=-\ln s+c+s+O(s^2),$$
with a constant $c$. Quadrature with $\eta$ among its nodes would need the infinite value $E_1(0)$.

**Lemma 2.** Equation (1) is equivalent to
$$[E_2(\eta)+E_2(K-\eta)]\theta(\eta)-\int_0^K[\theta(\eta')-\theta(\eta)]E_1(|\eta-\eta'|)d\eta'=E_2(\eta), \tag{5}$$
and its integrand tends to zero as $\eta'\to\eta$.

*Proof.* In (1), write $\theta(\eta')=[\theta(\eta')-\theta(\eta)]+\theta(\eta)$. By (4), the last term contributes $\theta(\eta)[2-E_2(\eta)-E_2(K-\eta)]$. The $2\theta(\eta)$ cancels the left side of (1), leaving (5).

For the limit, shift $\eta$ by $\delta>0$. The wall term in (1) changes by at most $\int_0^\delta E_1ds=1-E_2(\delta)$. Because $0<\theta<1$, the integral changes by at most the area between $E_1(|s|)$ and its shifted copy. These even, single-peaked curves cross midway, so that area is $4\int_0^{\delta/2}E_1ds=4[1-E_2(\delta/2)]$. Both bounds are of order $\delta|\ln\delta|$. The integrand in (5) is then at most of order $\delta\ln^2\delta$, which tends to zero. ∎

Choose Gauss–Legendre nodes $\eta_i$ with weights $w_i$ on $(0,K)$. Put $a_i=E_2(\eta_i)+E_2(K-\eta_i)$ and $k_{ij}=w_jE_1(|\eta_i-\eta_j|)$. Equation (5) becomes
$$a_i\theta_i+\sum_{j\ne i}k_{ij}(\theta_i-\theta_j)=E_2(\eta_i). \tag{6}$$

**Lemma 3.** System (6) has one solution, and $0<\theta_i<1$.

*Proof.* The diagonal entry exceeds the sum of the absolute off-diagonal entries by $a_i>0$, so the matrix is invertible. At the largest $\theta_i$ the sum in (6) is nonnegative, hence $\theta_i\le E_2(\eta_i)/a_i<1$. At the smallest it is nonpositive, hence $\theta_i\ge E_2(\eta_i)/a_i>0$. ∎

For $K=2$, the errors in $Q$ relative to a 600-node solution are $1.35\times10^{-5}$, $2.50\times10^{-6}$ and $3.7\times10^{-7}$ with 20, 40 and 80 nodes. The mean observed order over this range is 2.6; it is still rising, from 2.4 for the first doubling to 2.8 for the second. If one instead discretizes (1) and merely drops its infinite diagonal term, the 80-node error is 0.12, or 31% of $Q$. The dropped term is energy re-emitted close to where it was absorbed; (5) keeps that energy balance.

## Thin and thick films

**Thin film.** As $K\to0$, $E_2(\eta)=1+O(K|\ln K|)$ and the integral in (1) is $O(K|\ln K|)$. Thus $\theta=\frac12+O(K|\ln K|)$, and (2) gives
$$Q=1-K+O(K^2|\ln K|).$$
At $K=0.001$, the numerical value of $(1-Q)/K$ is 0.996.

**Thick film.** Far from walls, (3) is solved by $\theta=A-B\eta$ and $I=A-B\eta+B\mu$: both sides of the first equation equal $-B\mu$. The flux is $Q=2\int_{-1}^1B\mu^2d\mu=4B/3$. Suppose the disturbances near the two walls do not overlap. Let the straight profile, extended beyond the film, reach 1 at $\eta=-b$ and, by symmetry, 0 at $\eta=K+b$. Then $B=1/(K+2b)$ and
$$Q\simeq\frac{4/3}{K+2b}. \tag{7}$$
Solving (6) with 401 nodes and inverting (7) gives $b=0.7105$ at $K=10$ and $0.7106$ at $K=20$. The last digit of both carries quadrature error; the converged value is $b=0.710446$. For $K\gg2b$, $q=q_b\,4\Lambda/(3L)=(Cv\Lambda/3)(T_h-T_c)/L$. This is Fourier's law with $\kappa=Cv\Lambda/3$.

A simple estimate of $b$ uses the straight solution up to the hot wall and requires only its emitted flux to be right: $2\int_0^1\mu(A+B\mu)d\mu=A+2B/3=1$. This gives $b=2/3$ and $Q\simeq1/(1+3K/4)$.

**Remark on the profile.** Let $g=-\theta'$. Put $\eta'=\eta+s$ in (1) and differentiate, including the limits. With $\theta(K)=1-\theta(0)$,
$$2g(\eta)=[1-\theta(0)][E_1(\eta)+E_1(K-\eta)]+\int_0^Kg(\eta')E_1(|\eta-\eta'|)d\eta'.$$
The step is justified by iterating (1) from $\theta=1/2$: the derivatives of the iterates converge in integrated absolute value, because the bound from (4) also holds in that norm. They keep $g\ge0$. The temperature therefore falls steadily, and its slope grows logarithmically at each wall.

## A gallium oxide film

Consider a 60 nm film of Ga$_2$O$_3$, a material for power transistors, between walls at 310 K and 300 K. Rough inputs are $\kappa=14$ W/(m K), $C=0.4$ MJ/(m$^3$ K) for the acoustic phonons and $v=3.5$ km/s. This $C$ is close to $3k_B$ per primitive cell of roughly 100 Å$^3$, which gives 0.414 MJ/(m$^3$ K). Then
$$\Lambda=\frac{3\kappa}{Cv}=\frac{3(14)}{(0.4\times10^6)(3500)}\ \mathrm m=30\ \mathrm{nm},\qquad K=\frac{60}{30}=2.$$

Equation (6) with 201 nodes gives $Q=0.3901$. Formula (7) with $b=0.71045$ gives $1.33333/3.4209=0.3898$, although the film is only two mean free paths thick. The estimate with $b=2/3$ gives 0.400, which is 2.5% high.

The ballistic flux is $(0.4\times10^6)(3500)(10)/4$ W/m$^2$, or 350 kW/cm$^2$. The Boltzmann flux is therefore
$$q=0.3901\times350=136.5\ \mathrm{kW/cm^2},$$
or 0.0852 eV/(ns Å$^2$). Fourier's law with the bulk conductivity gives 233.3 kW/cm$^2$. The effective conductivity $qL/(T_h-T_c)$ is 8.19 W/(m K), 59% of the bulk value.

Equation (5) at $\eta=0$, with the same nodes, gives $\theta(0)=0.8308$. The jump at each wall is $(1-0.8308)\times10=1.69$ K. Linear interpolation between nodes gives 306.54 K at 15 nm and 305.00 K at 30 nm. The temperature falls by 1.77 K in the first quarter of the film and by 1.54 K in the second, as the remark on the slope leads one to expect.

## What the model leaves out

The following changes are relative to 136.5 kW/cm$^2$, with the film thickness and the 10 K difference fixed.

**Phonon spectrum.** Counting a rough full heat capacity of 3.0 MJ/(m$^3$ K), with $\kappa$ and $v$ fixed, shortens $\Lambda$ to 4 nm and raises the flux to 213.1 kW/cm$^2$, by 56%. Bulk conductivity alone does not settle a gray model. A spread of paths acts the other way. Let groups $g$ have shares $s_g$ of $Cv$ and one common temperature. Energy conservation weights each group's scattering by $s_g/\Lambda_g$:
$$\sum_g\frac{s_g}{\Lambda_g}\left[2\theta-E_2\!\left(\frac x{\Lambda_g}\right)-\int_0^L\theta(x')E_1\!\left(\frac{|x-x'|}{\Lambda_g}\right)\frac{dx'}{\Lambda_g}\right]=0.$$
Equal shares with paths of 10 and 50 nm keep $\kappa$ and $C$ unchanged. The same subtraction then gives 123.2 kW/cm$^2$, or 10% less. Here $\theta$ is the temperature towards which scattering relaxes, a mean over groups weighted by $s_g/\Lambda_g$; it differs from the energy-density temperature (0.88 against 0.85 at the hot wall). A wider spread costs more: five groups with paths of 11, 33, 101, 307 and 997 nm and equal shares of $\kappa=14$ W/(m K), which need $C=0.32$ MJ/(m$^3$ K), give 86 kW/cm$^2$, or 37% less.

**Walls.** Real contacts reflect phonons. Let each wall absorb a fraction $\varepsilon$ and reflect the rest diffusely, and let $J_h,J_c$ be the scaled fluxes leaving the walls. The flux arriving at the hot wall is $J_h-Q_\varepsilon$, so $J_h=\varepsilon+(1-\varepsilon)(J_h-Q_\varepsilon)$, or $J_h=1-Q_\varepsilon(1-\varepsilon)/\varepsilon$. Likewise $J_c=(1-\varepsilon)(J_c+Q_\varepsilon)$, or $J_c=Q_\varepsilon(1-\varepsilon)/\varepsilon$. By linearity $Q_\varepsilon=Q(J_h-J_c)$, hence
$$\frac1{Q_\varepsilon}=\frac1Q+2\left(\frac1\varepsilon-1\right).$$
For $\varepsilon=0.5$ the flux is 76.7 kW/cm$^2$, or 44% less. This is a good contact: each wall adds the resistance $(4/Cv)(1/\varepsilon-1)$, here only the inverse of 350 MW/(m$^2$ K). Real contacts can be several times worse; an added resistance equal to the inverse of 100 MW/(m$^2$ K) means $\varepsilon=0.22$ and 36.6 kW/cm$^2$.

**Direction and temperature.** The conductivity of Ga$_2$O$_3$ depends on crystal direction. Rough limits of 10 and 27 W/(m K), with $C$ and $v$ fixed, give 110.6 and 190.7 kW/cm$^2$. If $\Lambda$ varies as $1/T$, use near 400 K gives 114.2 kW/cm$^2$. Using the 310 K path throughout the film changes the flux by only 2%.

**Smaller effects.** With $y=\hbar\omega/(k_BT)$, a 20 meV phonon at 300 K has the fraction $y^2e^y/(e^y-1)^2=0.95$ of its classical heat capacity. The thermal wavelength $hv/(k_BT)$ is 0.56 nm, far below the film thickness, which supports the particle picture. For $10^{18}$ electrons per cm$^3$ with mobility 100 cm$^2$/(V s), the Wiedemann–Franz estimate $(\pi^2/3)(k_B/e)^2\sigma T$ is 0.012 W/(m K). The factor $\pi^2/3$ is for degenerate electrons, which these are not, so this is only an order of magnitude, but it is negligible beside 14.

In this gray model with black walls, (7) gives the ratio of true to Fourier flux as $K/(K+2b)$. It reaches 0.9 at $K=18b\approx12.8$, or about 380 nm for $\Lambda=30$ nm. Reflecting walls or longer phonon paths move this thickness upward, to 1.1 µm for $\varepsilon=0.5$ and about 2.4 µm for the five-group spectrum above, so 380 nm is not a rule for real films. A transistor also generates heat inside the film, which this model excludes. For a real device, the wall transmission and the phonon spectrum matter more than further digits of $Q$.

Numerical values quoted here were computed with a short program.
